# Blöchl's separable pseudopotential and its convergence to the semilocal operator

## The operator and the question

An electron in a model pseudopotential has its ground level at $-8.1752$ eV. Replacing the nonlocal part of the potential by a separable operator built from twelve functions moves this level by about $4\times10^{-6}$ eV. Yet the difference between the two operators has norm $99.9$ eV, almost the full height, $100$ eV, of the potential being replaced. The separable operator is therefore an excellent substitute in one sense and no approximation at all in another. The construction must be derived together with the sense in which it converges.

Atomic units are used in the algebra, eV and angstrom for numbers. A semilocal pseudopotential on one centre is

$$
V_{\rm SL}=v_{\rm loc}(r)+\sum_{l}\sum_{m}v_l(r)\,|lm\rangle\langle lm| , \tag{1}
$$

with a finite number of $l$. It is local in the radius but acts differently on each angular momentum. The local part stays as it is. Consider one channel $lm$ and write $V$ for multiplication by $v(r)\equiv v_l(r)$ there. With $u(r)=rR(r)$, inner products are $\langle f|g\rangle=\int_0^\infty f^*g\,dr$. Assume that $v$ is real, bounded and tends to zero at large $r$. Potentials with a singularity at the nucleus lie outside the proof below.

## Construction from exact action on a set

Choose functions $\varphi_1,\dots,\varphi_N$ in the channel and define

$$
B_{ij}=\langle\varphi_i|V|\varphi_j\rangle . \tag{2}
$$

Since $v$ is real, $B$ is Hermitian. Assume that it is invertible. The vectors $V\varphi_i$ are then linearly independent, because $\sum_i V|\varphi_i\rangle a_i=0$, projected on each $\varphi_j$, gives $Ba=0$ and so $a=0$.

We look for a Hermitian operator $V_N$ whose range lies in the span of the $V\varphi_i$ and which acts on each $\varphi_k$ as $V$ does. A Hermitian operator annihilates everything orthogonal to its range, so it has the form

$$
V_N=\sum_{ij}V|\varphi_i\rangle D_{ij}\langle\varphi_j|V . \tag{3}
$$

Acting on $\varphi_k$ gives $\sum_{i}V|\varphi_i\rangle(DB)_{ik}$. This must equal $V|\varphi_k\rangle$, and the $V\varphi_i$ are independent, so $DB=1$. Hence

$$
V_N=\sum_{ij}V|\varphi_i\rangle(B^{-1})_{ij}\langle\varphi_j|V,
\qquad V_N|\varphi_k\rangle=V|\varphi_k\rangle . \tag{4}
$$

This is Blöchl's multi-projector form. It can be read as $V_N=V\mathcal I_N$ with

$$
\mathcal I_N=\sum_{ij}|\varphi_i\rangle(B^{-1})_{ij}\langle\varphi_j|V,
\qquad \mathcal I_N^2=\mathcal I_N,\quad \mathcal I_N\varphi_k=\varphi_k . \tag{5}
$$

The square follows from $B^{-1}BB^{-1}=B^{-1}$. Thus $\mathcal I_N$ is a resolution of the identity on the function set, with $V$ in the place of the metric. For $N=1$, (4) is the Kleinman–Bylander form $V|\varphi\rangle\langle\varphi|V/\langle\varphi|V|\varphi\rangle$.

The result depends on the span of the set and not on its basis. If $\varphi'_k=\sum_i\varphi_iT_{ik}$ with $T$ invertible, then $B'=T^\dagger BT$, and the coefficient matrix in the old functions is $T(T^\dagger BT)^{-1}T^\dagger=B^{-1}$.

## A potential of one sign

Let $v\ge0$ and put $W=\sqrt v$, so that $V=W^2$. Then $B_{ij}=\langle W\varphi_i|W\varphi_j\rangle$ is the overlap matrix of the functions $W\varphi_i$. The orthogonal projector on their span is

$$
P_N=\sum_{ij}|W\varphi_i\rangle(B^{-1})_{ij}\langle W\varphi_j| . \tag{6}
$$

Taking one factor $W$ out of each $V$ in (4) gives

$$
V_N=WP_NW,\qquad V-V_N=W(1-P_N)W . \tag{7}
$$

For nested sets $P_N\le P_{N+1}\le1$, and therefore

$$
0\le V_N\le V_{N+1}\le V . \tag{8}
$$

A repulsive potential is approached from below. For $v\le0$ the argument applies to $-V$ and all the inequalities reverse.

The expectation value of the error follows from (7). Because $P_N$ projects orthogonally, the distance from $Wf$ to its projection is the least distance from $Wf$ to the span:

$$
\langle f|V-V_N|f\rangle=\|(1-P_N)Wf\|^2
=\min_{c}\int_0^\infty v\,\Big|f-\sum_ic_i\varphi_i\Big|^2dr . \tag{9}
$$

The functions have to fit the state only where the potential acts, with $v$ as the weight.

**Convergence on a fixed state.** Let the nested sets be complete: a function orthogonal to every $\varphi_i$ vanishes. Suppose that $g$, in the closure of the range of $W$, is orthogonal to every $W\varphi_i$. Then $\langle Wg|\varphi_i\rangle=0$ for all $i$, so $Wg=0$. But a vector annihilated by the Hermitian operator $W$ is orthogonal to its range, so $g=0$. The functions $W\varphi_i$ are thus complete in the closure of the range of $W$, and $P_Nh\to h$ for each $h$ there. With $h=Wf$,

$$
\|(V-V_N)f\|\le\|W\|\,\|(1-P_N)Wf\|\to0 . \tag{10}
$$

This is strong convergence: it holds for each fixed $f$, with a rate that depends on $f$.

**No convergence in norm.** Let $v$ also be continuous. Take normalized functions $f_n$ of ever smaller width, concentrated where $v$ approaches its supremum. They tend weakly to zero: their overlap with any fixed function vanishes. Since $V_N$ contains finitely many fixed functions, $\langle f_n|V_N|f_n\rangle\to0$, while $\langle f_n|V|f_n\rangle\to\sup v$. Together with $0\le V-V_N\le V$ this gives

$$
\|V-V_N\|=\sup v\qquad\text{for every finite }N . \tag{11}
$$

For any finite set there are states, sharply localized inside the core, that the separable operator does not see. They have high kinetic energy, and for that reason they do not spoil the spectrum.

## Convergence of the Hamiltonian

Let $H=H_{\rm loc}+V$ and $H_N=H_{\rm loc}+V_N$, where $H_{\rm loc}$ contains the kinetic energy $T$ and the local potential. Assume that the local potential is form-bounded relative to $T$ with bound below one, as a Coulomb potential is. Then $H_{\rm loc}$ is bounded below, and a constant $c$ can be chosen with

$$
A=H_{\rm loc}+c\ge c_0>0,\qquad K=WA^{-1/2} . \tag{12}
$$

The operator $K$ is compact. To see this, write $K=W(T+1)^{-1/2}\,(T+1)^{1/2}A^{-1/2}$. The last two factors together are bounded, by the assumption on the local potential. In the first two, cut $W$ off beyond a radius $R$ and $(T+1)^{-1/2}$ off beyond a momentum $\Lambda$. The truncated product has in three dimensions a kernel $W_R(r)\,g_\Lambda(\mathbf r-\mathbf r')$ with $W_R$ and $g_\Lambda$ both square integrable. It is a Hilbert–Schmidt operator, hence compact, and stays so when restricted to one channel, which $T$ preserves. The discarded parts vanish in norm as $R,\Lambda\to\infty$, because $v\to0$ at large $r$ and $(p^2/2+1)^{-1/2}\to0$ at large $p$. A norm limit of compact operators is compact.

A compact operator maps the unit ball into a set that finitely many balls of radius $\varepsilon$ cover. On their centres $1-P_N$ tends to zero, and elsewhere it differs by at most $\varepsilon$. Strong convergence has become uniform:

$$
\delta_N\equiv\|K^\dagger(1-P_N)K\|=\|(1-P_N)K\|^2\to0 . \tag{13}
$$

Now factor both Hamiltonians, using $W=KA^{1/2}$:

$$
H+c=A^{1/2}(1+K^\dagger K)A^{1/2},\qquad
H_N+c=A^{1/2}(1+K^\dagger P_NK)A^{1/2}. \tag{14}
$$

Put $Y=1+K^\dagger K$ and $X=1+K^\dagger P_NK$. Both are at least one, so their inverses have norm at most one. From $X^{-1}-Y^{-1}=X^{-1}(Y-X)Y^{-1}$ and $Y-X=K^\dagger(1-P_N)K$,

$$
\big\|(H_N+c)^{-1}-(H+c)^{-1}\big\|
=\big\|A^{-1/2}(X^{-1}-Y^{-1})A^{-1/2}\big\|\le\frac{\delta_N}{c_0} . \tag{15}
$$

The factor $1/c_0$ comes from $\|A^{-1/2}\|^2$. Equation (15) is norm-resolvent convergence, and it implies that isolated levels converge. By (8) and the variational principle, the levels for $v\ge0$ rise monotonically to the semilocal ones.

For $v\le0$ the plus signs inside the brackets of (14) become minus signs. Choose $c_0\ge2\sup|v|$. Then $\|K\|^2\le\tfrac12$, both brackets are at least $\tfrac12$, and (15) holds with $4\delta_N/c_0$ on the right.

The same proof covers the finite sum (1) when each $v_l$ has one sign. The operators $W$ and $P_N$ are then assembled channel by channel. On one centre with a spherical local potential the channels do not mix, so each level still moves monotonically, upwards in a repulsive channel and downwards in an attractive one. A level numbered over all channels together then need not move in one direction.

## A worked example

Take one $s$ electron in a sphere of radius 12 Å with $u=0$ at the surface, and the model potentials

$$
v_{\rm loc}=-\frac{2e^2}{4\pi\epsilon_0}\,\frac{\operatorname{erf}(r/0.2\,\text{Å})}{r},\qquad
v=100\,\text{eV}\;e^{-(r/1\,\text{Å})^2}. \tag{16}
$$

In the sphere the spectrum of $T$ is discrete and unbounded above, so $A^{-1/2}$ and $K$ are again compact. The semilocal ground level is $E_0=-8.1752$ eV ($-0.3004$ hartree), and an independent finite-difference calculation gives the same digits. The set consists of the lowest $N$ $s$-type oscillator functions of length 0.6 Å. The errors below are relative to the semilocal operator on the same radial grid, and $\psi_0$ is the semilocal ground state.

| $N$ | $E_0-E_0(N)$ (eV) | $\|(V-V_N)\psi_0\|$ (eV) | $\delta_N$ |
|---|---|---|---|
| 1 | 3.98 | 4.47 | 1.087 |
| 2 | 1.23 | 3.32 | 0.560 |
| 4 | 0.119 | 1.05 | 0.266 |
| 6 | 0.0097 | 0.280 | 0.177 |
| 8 | 0.0007 | 0.075 | 0.135 |
| 12 | 0.000004 | 0.007 | 0.093 |

The level rises towards $E_0$, as (8) requires. Its error falls faster than the error of the action on $\psi_0$. With $\psi_0$ as trial function for $H_N=H-(V-V_N)$,

$$
E_0-E_0(N)\ge\langle\psi_0|V-V_N|\psi_0\rangle=\|(1-P_N)W\psi_0\|^2 . \tag{17}
$$

At $N=6$ the right side is $0.0094$ eV, and a direct least-squares fit according to (9) gives the same number. The actual error is $0.0097$ eV, so the relaxation of the state contributes only about $0.0003$ eV. The right side of (17) is quadratic in the fitting error, while the bound (10) is linear in it. For $N=6$ that bound is $\sqrt{100\times0.0094}\approx0.97$ eV, and the table shows $0.28$ eV.

The operator norm $\|V-V_N\|$ goes from $99.93$ eV at $N=1$ to $99.92$ eV at $N=12$. The continuum value (11) is 100 eV. A grid has a smallest spacing, so its sharpest state already samples $v$ slightly away from the origin.

The quantity $\delta_N$ decreases slowly because it measures the worst state and not $\psi_0$. Here $c=59.95$ eV and $c_0=20$ eV. At $N=12$ the bound (15) is $0.0925/20=4.6\times10^{-3}$ eV$^{-1}$, and the computed resolvent difference is $9.8\times10^{-5}$ eV$^{-1}$. To leading order, that difference alone would allow an error of $(E_0+c)^2\times9.8\times10^{-5}\,\text{eV}^{-1}\approx(51.8)^2\times9.8\times10^{-5}\approx0.26$ eV in $E_0$. The uniform estimate proves convergence but is far too pessimistic for this level. Equation (17), on the other hand, is only a lower bound on the error. It is close at $N=6$, where the state relaxes little, but not for a small set: its right side never exceeds $\langle\psi_0|V|\psi_0\rangle=1.76$ eV, while the error at $N=1$ is $3.98$ eV.

## Ghost levels

Exact action on a state does not guarantee that the state keeps its place in the spectrum. Take $\varphi_1=\psi_0$. By (4), $H_1\psi_0=H_{\rm loc}\psi_0+V\psi_0=E_0\psi_0$, so $E_0$ is a level of $H_1$. There may be others below it.

Count levels from zero and consider the $N+1$ lowest eigenstates of $H_{\rm loc}$. Their span contains a normalized $f$ orthogonal to all $N$ vectors $V\varphi_i$, since this imposes $N$ linear conditions on $N+1$ coefficients. Then $V_Nf=0$, and

$$
E_0(H_N)\le\langle f|H_{\rm loc}|f\rangle\le E_N(H_{\rm loc}) . \tag{18}
$$

With $N$ projectors, a repulsive potential can push the lowest level no higher than the local level number $N$. In the example $E_1(H_{\rm loc})=-11.64$ eV lies below $E_0=-8.18$ eV. A one-projector form must therefore have a level below $E_0$, whichever function is used. With $\varphi_1=\psi_0$ this ghost lies at $-33.15$ eV.

If the two lowest semilocal eigenstates are used, (18) reads $E_0(H_2)\le-5.44$ eV and no longer forces a ghost. One is found nevertheless, at $-21.36$ eV: the inequality gives a sufficient condition for a ghost, not a necessary one. With three eigenstates the lowest level is $E_0$. However, the next level lies at $-4.96$ eV, below the first excited semilocal level at $-4.21$ eV, and corresponds to no semilocal level. The absence of a ghost below the ground state is thus not proof of a clean spectrum. The check is to enlarge the set and compare the levels in the whole energy range of interest.

## A potential that changes sign

If $v$ takes both signs, $B$ can be singular although $V$ is not zero. Let

$$
v(r)=100\,\text{eV}\;e^{-r^2/a^2}\left(1-\frac{r^2}{r_0^2}\right),\qquad a=r_0=1\,\text{Å}, \tag{19}
$$

and take the single function $\varphi\propto r\,e^{-r^2/2b^2}$. With $\gamma=1/a^2+1/b^2$,

$$
B\propto\int_0^\infty r^2\Big(1-\frac{r^2}{r_0^2}\Big)e^{-\gamma r^2}dr
\propto1-\frac{3}{2\gamma r_0^2}, \tag{20}
$$

because the ratio of the integrals with $r^4$ and $r^2$ is $3/(2\gamma)$. The cut at 12 Å is negligible here. $B$ vanishes when $\gamma=3/(2r_0^2)$, that is, when $1/b^2=\tfrac32-1=\tfrac12$ Å$^{-2}$, or $b=\sqrt2$ Å. The separable operator does not exist at this length. Near it, the one nonzero eigenvalue $\|V\varphi\|^2/B$ is huge: about $+2763$ eV at $b=1.40$ Å and $-2510$ eV at $b=1.43$ Å, for a potential that nowhere exceeds 100 eV in magnitude.

To find what must be added to completeness, put $W=\sqrt{|v|}$ and $S=\operatorname{sign}v$, so that $V=WSW$. Let the columns of $\Phi$ be the $\varphi_i$ and let $W\Phi=QR$, with orthonormal columns in $Q$ and an invertible matrix $R$. Then $V\Phi=WSQR$ and $B=R^\dagger(Q^\dagger SQ)R$. In (4) the factors $R$ cancel:

$$
V_N=WS\,\Pi_N\,W,\qquad \Pi_N=Q(Q^\dagger SQ)^{-1}Q^\dagger S . \tag{21}
$$

One verifies $\Pi_N^2=\Pi_N$ and $\Pi_NQ=Q$. So $\Pi_N$ projects on the same span as $P_N=QQ^\dagger$, but obliquely. If $\sigma_N$ is the least singular value of $Q^\dagger SQ$, then $\|\Pi_N\|\le1/\sigma_N$. Since $\Pi_NP_N=P_N$, we have $1-\Pi_N=(1-\Pi_N)(1-P_N)$, and

$$
\|(V-V_N)f\|\le\|W\|\Big(1+\frac1{\sigma_N}\Big)\|(1-P_N)Wf\| . \tag{22}
$$

Convergence follows if the sets are complete and $\sigma_N\ge\sigma>0$ for all large $N$. The Hamiltonian converges as well. In (14) the brackets become $1+K^\dagger SK$ and $1+K^\dagger S\Pi_NK$. For $c_0\ge2\sup|v|/\sigma$ both are at least $\tfrac12$. Their difference contains $(1-\Pi_N)(1-P_N)K$, which vanishes in norm by (13).

The stability condition can be enforced. Replace each $\varphi_i$ by two functions, one equal to $\varphi_i$ where $v>0$ and zero elsewhere, the other equal to $\varphi_i$ where $v<0$ and zero elsewhere, and drop any linear dependence. The span of the functions $W\varphi$ then splits into a part with $S=1$ and a part with $S=-1$. The eigenvalues of $Q^\dagger SQ$ are $\pm1$, and $\sigma_N=1$. The cut functions may jump, which does no harm: the functions enter only through $V\varphi_i$ and $B$.

For the potential (19) the semilocal ground level is $-22.033$ eV. At equal total numbers of functions the results on the radial grid are as follows (the third digit depends on how the grid samples the sign change):

| total | $\sigma_N$, uncut | error, uncut (eV) | error, cut (eV) |
|---|---|---|---|
| 4 | 0.778 | 0.028 | 0.326 |
| 8 | 0.742 | $-0.00001$ | 0.010 |
| 12 | 0.670 | $-0.000002$ | 0.0003 |
| 16 | 0.035 | 0.000007 | 0.000009 |

The errors are separable minus semilocal. At four, eight and twelve functions the uncut set is much the more accurate, but this does not hold at every size. Its $\sigma_N$ oscillates with $N$ and dips sharply at some sizes. With ten uncut functions $\sigma_N\approx0.006$, and the lowest level is a ghost about $2.8\times10^{3}$ eV below the semilocal one; with two, $\sigma_N\approx0.20$ and the error is about $-37$ eV. The dip to 0.035 at sixteen does little harm: the error rises slightly and falls again to about $3\times10^{-7}$ eV at seventeen. A finite number of sizes cannot decide whether $\sigma_N$ keeps a positive lower bound. Cutting costs accuracy at small $N$ and gives a guarantee in return. In practice one can use an uncut set, avoid the sizes at which $\sigma_N$ dips and compare the levels at neighbouring sizes, or, while the pseudopotential is still being constructed, try to choose its local part so that each $v_l$ has one sign. Once (1) is fixed, this freedom is gone: a change of the local part acts on every $l$, and compensating it would take infinitely many channels.

## Use in an orbital basis

Quantum Monte Carlo in orbital space needs the one-body matrix elements between orbitals $p,q$. With $F_{pi}=\langle p|V|\varphi_i\rangle$, (4) gives

$$
\langle p|V_N|q\rangle=\sum_{ij}F_{pi}(B^{-1})_{ij}F^*_{qj} . \tag{23}
$$

For $M$ orbitals this needs, per channel and centre, the $MN$ overlaps $F_{pi}$ and the $N\times N$ matrix $B$, instead of $M^2$ separate matrix elements. This is a saving when $M$ is much larger than $N$. The operator can also be applied in factored form. If the channel components of all orbitals lie in the span of the $\varphi_i$, (4) makes (23) equal to the semilocal matrix. Otherwise, for $v$ of one sign, (9) gives the error of each diagonal element, and the Cauchy–Schwarz inequality applied to (7) bounds the others:

$$
|\langle p|V-V_N|q\rangle|\le\|(1-P_N)Wp\|\,\|(1-P_N)Wq\| . \tag{24}
$$

The separable error can thus be controlled before any sampling begins, separately from the statistical error and from the error of the finite orbital basis. The numerical check covers the radial operators and levels; it performs no Monte Carlo sampling.

## Values computed for the example and the checks

```
kinetic constant hbar^2/2m = 3.80998 eV angstrom^2
Coulomb constant = 14.39965 eV angstrom
charge = 2, softening length = 0.2 angstrom
V height = 100 eV, length = 1.0 angstrom
box radius = 12 angstrom, grid step = 0.025 angstrom
oscillator length = 0.6 angstrom
local levels 0,1,2,3 (eV): -39.9485 -11.6369 -5.4445 -3.1040
semilocal levels 0,1,2 (eV): -8.1752 -4.2099 -2.3978
semilocal ground level = -0.30043 hartree
finite-difference ground level = -8.1752 eV
<psi0|V|psi0> = 1.7572 eV
N=6 <psi0|V-V_N|psi0> = 0.009417 eV, fit gives 0.009417 eV
shift c = 59.9485 eV, floor c0 = 20 eV
N | E0(N) eV | E0-E0(N) eV | |(V-V_N)psi0| eV
 1 | -12.15281 | 3.977617 | 4.47108
 2 | -9.40896 | 1.233767 | 3.31838
 3 | -8.56006 | 0.384873 | 1.89567
 4 | -8.29449 | 0.119296 | 1.05250
 6 | -8.18488 | 0.009695 | 0.27993
 8 | -8.17592 | 0.000728 | 0.07482
10 | -8.17524 | 0.000054 | 0.02151
12 | -8.17519 | 0.000004 | 0.00724
N | |V-V_N| eV | delta_N | resolvent error 1/eV
 1 | 99.934 | 1.08660 | 6.670e-03
 2 | 99.932 | 0.56019 | 2.498e-03
 3 | 99.931 | 0.36109 | 1.196e-03
 4 | 99.930 | 0.26638 | 7.027e-04
 6 | 99.928 | 0.17719 | 3.384e-04
 8 | 99.926 | 0.13460 | 2.025e-04
10 | 99.924 | 0.10936 | 1.359e-04
12 | 99.923 | 0.09251 | 9.798e-05
eigenstate set: N | levels 0,1,2 of H_N eV | ghosts below E0
1 | -33.1479 -8.1752 -4.2241 | 1
2 | -21.3615 -8.1752 -4.2099 | 1
3 | -8.1752 -4.9638 -4.2099 | 0
sign-changing V: zero at 1.0 angstrom, E0 = -22.0328 eV
singular length = 1.41421 angstrom
there |B| < 1e-8 eV: True, <|V|> = 11.8651 eV
b = 1.40 angstrom: B = 0.13268 eV, V_1 eigenvalue = 2762.6 eV
b = 1.43 angstrom: B = -0.13877 eV, V_1 eigenvalue = -2510.4 eV
total functions | uncut: sigma, E0 error eV | cut: sigma, E0 error eV
 4 | 0.77799, 0.028460 | 1.00000, 0.325772
 8 | 0.74154, -0.000014 | 1.00000, 0.009962
12 | 0.67020, -0.000002 | 1.00000, 0.000291
16 | 0.03513, 0.000007 | 1.00000, 0.000009
```
